# Desorption prefactor of a classical harmonic adsorbate with unit sticking

## An atom in a box-shaped pocket

Let each surface site own an area $A$. Inside it, an atom can be bound in a box-shaped pocket of floor area $b<A$ and height $\ell$, where its potential energy is $-E$ relative to the gas. The rest of the cell guides arriving atoms into the pocket, taking up some of their energy where necessary, and holds a negligible number itself. Every arriving atom sticks, and the occupation is low.

Place this surface in contact with a gas of density $n$ at the wall temperature $T$. The one-way flux onto the surface follows from the Maxwell distribution of the normal velocity $v$:

$$
J=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}} .
$$

The density in the pocket is $n e^{E/kT}$, so the mean number of bound atoms is $N=n b\ell\,e^{E/kT}$. In equilibrium, arrivals balance departures, $JA=k_{\rm des}N$, and therefore

$$
k_{\rm des}=\frac{A}{b}\left[\frac1\ell\sqrt{\frac{kT}{2\pi m}}\right]e^{-E/kT}.
$$

The bracket is the rate at which a thermal atom in the pocket strikes its top. It plays the part of a perpendicular frequency. The extra factor $A/b$ appears because atoms are collected from the whole cell but held in a smaller area. Detailed balance then requires them to leave faster than the perpendicular motion alone suggests.

A harmonic site has no sharp floor area, but thermal motion gives it an effective one.

## The harmonic site and its conditions

The atom now has ordinary frequencies $\nu_z$ normal to the surface and $\nu_\parallel$ in each of two lateral directions. The angular frequencies are $2\pi\nu_z$ and $2\pi\nu_\parallel$. The well depth $E$ is measured from the bottom of the well to the vacuum level, which is flat across the cell. The result to be derived is

$$
k_{\rm des}=\nu_{\rm des}e^{-E/kT},\qquad
\nu_{\rm des}=\frac{2\pi mA\,\nu_z\nu_\parallel^2}{kT}. \tag{1}
$$

It holds under these conditions:

- The motion is classical, and $kT$ is small compared with both $E$ and the lateral barrier, so that the atom stays in the harmonic part of the well.
- A site holds at most one atom, and neighbours do not change its energy.
- Every atom striking the area of an empty site sticks, and there is no barrier to adsorption.
- A bound atom comes to thermal equilibrium with the wall much faster than it escapes.

The algebra uses atomic units, $\hbar=1$ and hence $h=2\pi$, while $kT$ is kept as an energy. The gas introduced below is a device for finding $k_{\rm des}$. Once the bound atoms are thermal at the wall temperature, their escape rate does not depend on whether the real gas above them is in equilibrium.

## First derivation: counting states and balancing rates

Let $\mu$ be the chemical potential and $\zeta=e^{\mu/kT}$. For one direction of length $L$, the translational partition function of the gas is

$$
L\int_{-\infty}^{\infty}\frac{dp}{2\pi}\,e^{-p^2/2mkT}
=\frac{L}{2\pi}\sqrt{2\pi mkT}
=L\sqrt{\frac{mkT}{2\pi}} .
$$

Three directions give the density of a dilute gas,

$$
n=\zeta\left(\frac{mkT}{2\pi}\right)^{3/2}. \tag{2}
$$

A bound oscillator of frequency $\nu$ has levels $2\pi\nu(j+\tfrac12)$. With $x=2\pi\nu/kT$, the geometric series gives

$$
\sum_{j=0}^\infty e^{-(j+1/2)x}
=\frac{e^{-x/2}}{1-e^{-x}}
=\frac{1}{2\sinh(x/2)}
\;\longrightarrow\;\frac1x=\frac{kT}{2\pi\nu}
\qquad(x\ll1).
$$

The three modes and the energy $-E$ of the well bottom give the site partition function

$$
q=e^{E/kT}\frac{(kT)^3}{(2\pi)^3\nu_z\nu_\parallel^2}. \tag{3}
$$

If the spin degeneracy is the same in the gas and at the site, it multiplies both (2) and (3) and cancels later.

An empty site has statistical weight 1 and a filled site has weight $\zeta q$. The filled fraction $\theta$ is thus

$$
\theta=\frac{\zeta q}{1+\zeta q},\qquad
\frac{\theta}{1-\theta}=\zeta q .
$$

Atoms arrive on an empty site at the rate $JA$, and all of them stick. Balance per site reads $JA(1-\theta)=k_{\rm des}\theta$, so

$$
k_{\rm des}=JA\,\frac{1-\theta}{\theta}=\frac{JA}{\zeta q}.
$$

Inserting $J=n\sqrt{kT/2\pi m}$ together with (2) and (3) gives

$$
k_{\rm des}=A\left(\frac{mkT}{2\pi}\right)^{3/2}
\left(\frac{kT}{2\pi m}\right)^{1/2}
\frac{(2\pi)^3\nu_z\nu_\parallel^2}{(kT)^3}\,e^{-E/kT}.
$$

The powers combine separately: $m^{3/2-1/2}=m$, $(kT)^{3/2+1/2-3}=(kT)^{-1}$ and $(2\pi)^{-3/2-1/2+3}=2\pi$. This is (1). In ordinary units, the three factors of $h$ from the gas cancel the three from the oscillators, so (1) keeps the same form in any consistent units.

This chain was tested by summing particle-in-a-box and oscillator levels explicitly and integrating the flux numerically. At 3000 K, chosen to make the sums nearly classical, the prefactor so obtained agreed with (1) to within 0.1 percent. The small remaining difference comes from both the finite box and the quantum spacing of the oscillator levels.

## Second derivation: flux out of the potential well

The second route uses classical positions and velocities from the start. Consider a cell with one bound atom in potential $V(\mathbf r)$, with $V=0$ in the vacuum. Its position has probability density

$$
P(\mathbf r)=\frac{e^{-V(\mathbf r)/kT}}{Z},\qquad
Z=\int_{\rm cell}e^{-V(\mathbf r)/kT}\,d^3r ,
$$

where the integral runs from the wall to an exit plane in the flat vacuum region. The well dominates $Z$ when $kT\ll E$, so the exact position of the plane hardly matters.

At the exit plane $P=1/Z$. The outward flux per unit area is this density times the Maxwell average found above, $\sqrt{kT/2\pi m}$. Multiplication by the cell area gives

$$
k_{\rm out}=\frac{A}{Z}\sqrt{\frac{kT}{2\pi m}} . \tag{4}
$$

Sticking decides whether $k_{\rm out}$ is the desorption rate. In equilibrium with a gas, the outward flux equals the inward flux. If a fraction $S$ of incoming atoms sticks, the fraction $1-S$ returns without having been bound. The remaining fraction $S$ of the outward flux consists of desorbing atoms, so $k_{\rm des}=S\,k_{\rm out}$. For $S=1$ the two rates coincide.

Near the bottom of the well,

$$
V\simeq-E+\tfrac12m(2\pi)^2\left[\nu_z^2z^2+\nu_\parallel^2(x^2+y^2)\right].
$$

Each direction contributes a Gaussian integral,

$$
\int_{-\infty}^{\infty}e^{-m(2\pi\nu)^2s^2/2kT}\,ds
=\sqrt{\frac{2\pi kT}{m(2\pi\nu)^2}}
=\frac1\nu\sqrt{\frac{kT}{2\pi m}},
$$

and therefore

$$
Z=e^{E/kT}\left(\frac{kT}{2\pi m}\right)^{3/2}\frac{1}{\nu_z\nu_\parallel^2}.
$$

Substitution in (4) leaves the power $\tfrac12-\tfrac32=-1$ of $kT/2\pi m$, which again gives (1).

The lateral part of $Z$ is an area,

$$
a_{\rm eff}=\frac{kT}{2\pi m\nu_\parallel^2}=2\pi\sigma^2,\qquad
\sigma^2=\frac{kT}{m(2\pi\nu_\parallel)^2},
$$

where $\sigma$ is the rms displacement along one lateral axis. Hence

$$
\nu_{\rm des}=\nu_z\frac{A}{a_{\rm eff}} . \tag{5}
$$

This is the pocket result with $b$ replaced by $a_{\rm eff}$.

## When the perpendicular frequency is the right prefactor

Two simple cases give this prefactor, and they differ physically.

In the first, the surface is laterally flat. Then $V$ depends on $z$ alone and the lateral part of $Z$ is $A$. The normal Gaussian gives $Z=A\,e^{E/kT}\nu_z^{-1}\sqrt{kT/2\pi m}$, and (4) becomes $k_{\rm des}=\nu_z e^{-E/kT}$ with unit sticking. Equation (1) cannot be continued to this case by letting $\nu_\parallel\to0$. It would give zero, because the Gaussian would extend far beyond the cell. Its use requires $a_{\rm eff}\ll A$. Classical quadrature for a flat surface at 20 K gave a prefactor of 0.998 $\nu_z$.

In the second case, the atom leaves through a thin barrier whose height above the vacuum level is $U=\tfrac12m(2\pi\nu_\parallel)^2(x^2+y^2)$. The exit is as narrow as the well. The outward flux then contains $\int e^{-U/kT}dx\,dy=a_{\rm eff}$ in place of $A$, and the prefactor is $\nu_z$. Sticking, however, is no longer unity. In a thermal flux, the normal energy $\varepsilon=mv^2/2$ has the distribution $e^{-\varepsilon/kT}/kT$, because $v\,dv=d\varepsilon/m$. An atom arriving at $(x,y)$ passes with probability $e^{-U/kT}$, and averaging over the cell gives

$$
S=\frac1A\int e^{-U/kT}\,dx\,dy=\frac{a_{\rm eff}}{A}.
$$

Thus $S\nu_{\rm des}=\nu_z$. For the example below, random sampling of arriving atoms gave $S=0.0328$, against 0.0329 from the area ratio. For a localized atom with the harmonic frequencies of this example, the prefactor $\nu_z$ therefore implies sticking of about 3 percent.

The proportionality to $S$ was also tested when poor energy exchange limits sticking. The test used a one-dimensional well of depth $16kT$ with one round-trip time. At each wall hit, the atom's energy changed by a random rule obeying detailed balance. An incoming atom counted as stuck if it reached the lower half of the well before leaving. The escape rate, found separately from the mean escape time, was divided by $\nu e^{-16}$. With complete energy exchange, both sticking and scaled escape were 1.0000. With proposed energy steps of width $2kT$ both were 0.284, and with width $0.5kT$ both were 0.067.

## What each derivation assumes

Both derivations assume thermal bound atoms, a clear separation between equilibration and escape, and detailed balance. They are two ways of counting the same equilibrium, so their agreement does not establish that sticking is unity. That must come from the collision dynamics.

The first derivation needs a site partition function and occupation statistics. It shows how blocking cancels: the factor $1-\theta$ in adsorption is matched by the same factor in the equilibrium occupation. It also accepts quantum levels directly, since the oscillator sum can be kept instead of its classical limit.

The second derivation needs no levels and no occupation formula, but as written it treats one atom in a cell. Its advantage is that (4) holds for any classical potential with a flat exit, so anharmonic motion is included by evaluating $Z$. It also admits a moving wall. Integrating the Boltzmann factor over the wall coordinates $\mathbf R$ defines a potential of mean force,

$$
F(\mathbf r)=-kT\ln\int e^{-V(\mathbf r,\mathbf R)/kT}\,d\mathbf R+\text{constant},
$$

with the constant chosen so that $F=0$ in the vacuum. Replacing $V$ by $F$ leaves the derivation unchanged. The depth and frequencies in (1) then belong to $F$ and may depend on temperature. If they do, the slope discussed below does not give the depth of $F$ directly.

## The measured slope

With $\beta=1/kT$ and constant $E$ and frequencies, (1) gives $\ln k_{\rm des}=\text{constant}+\ln\beta-\beta E$. The local Arrhenius energy is

$$
E_{\rm loc}=-\frac{d\ln k_{\rm des}}{d\beta}=E-kT .
$$

Writing the same rate as $\nu_{\rm fit}e^{-E_{\rm loc}/kT}$ requires $\nu_{\rm fit}=\nu_{\rm des}e^{-1}$. For constant $E$ and frequencies, a prefactor read from a straight-line fit over a narrow temperature range is thus smaller than $\nu_{\rm des}$ by a factor close to $e$, and it must be paired with the smaller energy. Anharmonic motion changes this factor. For the full classical potential of the example below, the prefactor fitted near 300 K is smaller than that potential's own prefactor by a factor of about 3.3, and smaller than the harmonic $\nu_{\rm des}$ of (1) by a factor of about 3.8.

## A nitrogen atom on a silica-like wall

Take a nitrogen atom, $m=14.007$ u, on a wall at 300 K, with the model potential

$$
V=D(u^2-2u)+W(x,y)\,u,\qquad u=e^{-\alpha z},\qquad D=E,
$$

$$
W=\frac{W_0}{2}\left[2-\cos\frac{2\pi x}{a}-\cos\frac{2\pi y}{a}\right].
$$

The parameters are $E=0.50$ eV, $W_0=0.25$ eV, $a=3.0$ Å and $\alpha=1.2$ Å$^{-1}$. The largest value of $W$ is $2W_0<2D$. At every $(x,y)$, $V=Du^2-(2D-W)u$ therefore falls from zero to a single minimum as the atom approaches and $u$ grows from zero, so there is no adsorption barrier.

Expansion about the minimum gives $D\alpha^2z^2$ for the normal motion and $(\pi^2W_0/a^2)(x^2+y^2)$ for the lateral motion. Equating these to the harmonic form yields

$$
\nu_z=\frac{\alpha}{2\pi}\sqrt{\frac{2D}{m}},\qquad
\nu_\parallel=\frac1a\sqrt{\frac{W_0}{2m}},\qquad
\frac{A}{a_{\rm eff}}=\frac{2\pi ma^2\nu_\parallel^2}{kT}=\frac{\pi W_0}{kT}.
$$

The frequencies are $\nu_z=5.01\times10^{12}$ s$^{-1}$ and $\nu_\parallel=3.09\times10^{12}$ s$^{-1}$. With $kT=0.02585$ eV, the area ratio is $\pi(0.25)/0.02585=30.4$. The effective thermal area is 0.296 Å$^2$ in a cell of 9.00 Å$^2$. Then

$$
\nu_{\rm des}=30.38\times5.013\times10^{12}=1.52\times10^{14}\ {\rm s^{-1}},
$$

$$
k_{\rm des}=1.523\times10^{14}\times3.984\times10^{-9}
=6.07\times10^5\ {\rm s^{-1}} .
$$

The residence time is $1.6\times10^{-6}$ s. Using $\nu_z$ alone with the same $E$ would give $5.0\times10^{-5}$ s. To imitate this difference by changing the energy would take $kT\ln30.4=0.088$ eV.

At an atomic partial pressure of 0.010 Torr and a gas temperature of 300 K, the arrival rate is $JA=4.88\times10^3$ s$^{-1}$ per empty site. If desorption is the only loss, the steady coverage is

$$
\theta=\frac{JA}{JA+k_{\rm des}}
=\frac{4.88\times10^3}{4.88\times10^3+6.07\times10^5}=0.008 .
$$

The estimate with $\nu_z$ alone gives 0.20. Any recombination rate proportional to this coverage would change by the same factor of about 25. These are harmonic values: the full classical potential gives a coverage of 0.009 and a factor of about 21.

## Size of the neglected effects

Quadrature of (4) for the full potential gave rates of 0.991 and 0.983 times the harmonic rate at 20 K and 40 K. The deviation doubles with temperature, as expected of a leading correction proportional to $kT$. These low temperatures test only the classical algebra: at 20 K, $h\nu_z/kT=12$, and a real nitrogen atom in this well would be far from classical. At 300 K the full classical rate is 0.86 times the harmonic rate, so anharmonic motion lowers the rate by 14 percent. Keeping the quantum oscillator sums, with $E$ still measured from the well bottom, raises the harmonic rate by 5 percent.

Unit sticking is harder to judge. In a head-on elastic collision with a free, cold mass $M$, the atom loses the fraction $f=4mM/(m+M)^2$ of its kinetic energy. For $M=60.08$ u, one SiO$_2$ unit, $f=0.61$. An atom with incident energy $\varepsilon$ hits with $\varepsilon+E$ and is captured if $(1-f)(\varepsilon+E)<E$, that is, if $\varepsilon<fE/(1-f)=0.79$ eV. Thermal atoms at 300 K almost all satisfy this. The estimate is probably optimistic: it omits wall motion, oblique impacts, the stiffness of the solid and the weaker attraction away from the site centre.

These parameters are rough choices for weak adsorption on a silica-like reactor wall, not values computed for silica; the depth is towards the strong end of a rough range of a few tenths of an eV. A real wall is disordered and has a spread of well depths, and a shift of 0.088 eV alone changes the rate thirtyfold at 300 K. Real walls also have reactive sites, which break the assumption that desorption is the only loss. At the lateral saddle $W=W_0$, and minimizing $V$ over $u$ gives $u=1-W_0/2D$ and a barrier $W_0-W_0^2/4D=0.22$ eV. The full potential then gives about 7800 hops before desorption, if recrossing is neglected. For uncorrelated single-site hops, the rms travel is $3.0\sqrt{7766}\simeq260$ Å. Reactive sites closer together than this can capture many atoms first. A capture rate equal to $k_{\rm des}$ would nearly halve the coverage.

Temperature matters in two separate ways. With the potential held fixed, heating the wall to 400 K raises the harmonic $k_{\rm des}$ to $5.7\times10^7$ s$^{-1}$, about 94 times its value at 300 K. For the full classical potential the factor is about 88. Heating the gas alone to 600 K at fixed atomic pressure leaves $k_{\rm des}$ unchanged and multiplies the arrival rate by 0.71. If sticking stays at unity, the coverage falls by nearly the same factor. The numerical output below lists most of the values used here.

## Calculated quantities

```
Atom mass: 14.007 u
Well depth E: 0.50 eV
Corrugation W0: 0.25 eV
Site spacing: 3.0 angstrom
Morse range parameter: 1.2 1/angstrom
Wall temperature: 300 K
Atomic partial pressure: 0.010 Torr
Thermal energy kT: 0.02585 eV
Area per site A: 9.00 angstrom^2
Site density: 1.111e+15 cm^-2
Normal frequency nu_z: 5.013e+12 s^-1
Lateral frequency nu_parallel: 3.093e+12 s^-1
Lateral rms displacement per axis: 0.217 angstrom
Effective thermal area: 0.2962 angstrom^2
Enhancement A/a_eff: 30.38
Desorption prefactor: 1.523e+14 s^-1
Boltzmann factor exp(-E/kT): 3.984e-09
Desorption rate: 6.068e+05 s^-1
Residence time: 1.648e-06 s
Residence time with nu_z only: 5.007e-05 s
Arrival rate per empty site: 4.877e+03 s^-1
Coverage: 0.00797
Coverage with nu_z only: 0.1963
Energy error mimicking enhancement: 0.0883 eV
Local Arrhenius energy E-kT: 0.4741 eV
Fitted Arrhenius prefactor: 5.602e+13 s^-1
Level-sum balance / formula at 3000 K: 1.00017
Full classical / harmonic at 20 K: 0.9913
Full classical / harmonic at 40 K: 0.9826
Full classical / harmonic at 300 K: 0.8583
Flat-surface prefactor / nu_z at 20 K: 0.9983
Arrhenius shift / kT at 40 K: 1.0179
full exchange: sticking 1.0000, scaled escape 1.0000
step width 2 kT: sticking 0.2842, scaled escape 0.2842
step width 0.5 kT: sticking 0.0668, scaled escape 0.0668
Narrow-exit sticking, sampled: 0.0328
Narrow-exit sticking, a_eff/A: 0.0329
Quantum / classical harmonic rate at 300 K: 1.0481
Lateral hopping barrier: 0.2188 eV
Total hop rate, no recrossing: 4.044e+09 s^-1
Hops before desorption, full potential: 7766
Rms travel before desorption: 264 angstrom
Wall mass in collision estimate: 60.08 u
Energy fraction lost in head-on hit: 0.6133
Largest captured incident energy: 0.793 eV
Thermal flux fraction above that energy: 4.79e-14
Desorption rate at 400 K wall: 5.728e+07 s^-1
Flux factor for 600 K gas at same pressure: 0.7071
```
